# Schwarz bound on electron repulsion integrals

## Statement

**Conventions.** Hartree atomic units are used: lengths in bohr, Gaussian exponents in bohr$^{-2}$, energies in hartree. The basis functions $a,b,c,d$ are real, and each is a finite sum of polynomials times Gaussians. Electron repulsion integrals are written in charge notation,

$$(ab|cd)=\iint \frac{a(\mathbf r)b(\mathbf r)\,c(\mathbf r')d(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r' .$$

For two real charge distributions $f$ and $g$ the same symbol means

$$(f|g)=\iint \frac{f(\mathbf r)g(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r',$$

so that $(ab|cd)=(f|g)$ with $f=ab$ and $g=cd$.

**Bound for functions.** The form $(f|g)$ is an inner product, and therefore

$$|(ab|cd)|\le Q_{ab}\,Q_{cd},\qquad Q_{ab}=\sqrt{(ab|ab)} .$$

Equality holds if and only if the products $ab$ and $cd$ are linearly dependent as functions.

**Bound for shells.** Let $P,R,S,T$ be shells, that is, sets of basis functions with a common centre and radial part. With the shell maximum

$$Q_{PR}=\max_{a\in P,\;b\in R}Q_{ab}$$

every integral with $a\in P$, $b\in R$, $c\in S$, $d\in T$ obeys

$$|(ab|cd)|\le Q_{PR}\,Q_{ST}.$$

This follows from the bound for functions, because $0\le Q_{ab}\le Q_{PR}$ and $0\le Q_{cd}\le Q_{ST}$.

**Count.** A basis of $N$ functions has $n=N(N+1)/2$ distinct pairs. The $n$ diagonal integrals $(ab|ab)$, a number of order $N^2$, supply bounds for all $N^4$ integrals.

**N$_2$ with one p shell per atom.** Let both shells consist of normalised Gaussians of exponent $\zeta$, with the nuclei $A$ and $B$ a distance $d$ apart on the $z$ axis. Put $\eta=\zeta d^2/2$ and $U=8\sqrt{\zeta/\pi}$. Then

$$Q_{AA}^2=Q_{BB}^2=\frac{49}{240}\,U,$$

$$Q_{AB}^2=U e^{-2\eta}\max\left\{\frac{49}{240},\;\frac1{80}+\frac{\eta}{12},\;\frac{49}{240}-\frac{5\eta}{6}+\eta^2\right\}.$$

The bound for functions is now proved twice. The N$_2$ formulas are proved after that.

## First derivation: Fourier transform of the kernel

The Fourier convention is $\hat f(\mathbf k)=\int f(\mathbf r)e^{-i\mathbf k\cdot\mathbf r}d^3r$.

**Step 1: a screened kernel.** The function $1/r$ is not integrable over all space, so the proof starts from $v_\mu(r)=e^{-\mu r}/r$ with $\mu>0$, which is. Integration over the angles gives

$$\hat v_\mu(k)=\frac{4\pi}{k}\int_0^\infty e^{-\mu r}\sin(kr)\,dr=\frac{4\pi}{k^2+\mu^2}.$$

**Step 2: the form in $\mathbf k$ space.** The potential $v_\mu*g$ has the transform $\hat v_\mu\hat g$ by the convolution theorem. Parseval's theorem then gives

$$\iint f(\mathbf r)\,v_\mu(|\mathbf r-\mathbf r'|)\,g(\mathbf r')\,d^3r\,d^3r'=\int\frac{d^3k}{(2\pi)^3}\,\frac{4\pi}{k^2+\mu^2}\,\hat f(\mathbf k)^*\hat g(\mathbf k).$$

**Step 3: removal of the screening.** Let $\mu\to0$. The integrand on the left is dominated by $|f(\mathbf r)g(\mathbf r')|/|\mathbf r-\mathbf r'|$. The integrand on the right is dominated by a constant times $|\hat f\hat g|/k^2$. Both dominating functions are integrable; on the right the volume element $k^2dk$ cancels the singularity at $k=0$. By dominated convergence

$$(f|g)=\frac1{2\pi^2}\int\frac{\hat f(\mathbf k)^*\hat g(\mathbf k)}{k^2}\,d^3k .$$

**Step 4: positivity.** For $g=f$ the integrand is $|\hat f|^2/k^2\ge0$, so $(f|f)\ge0$. If $(f|f)=0$, then $\hat f$ vanishes almost everywhere, and the continuous function $f$ is zero. The form is also symmetric and bilinear, hence it is an inner product.

**Step 5: the bound.** For any $\lambda>0$ the square $(\sqrt\lambda\,|\hat f|-|\hat g|/\sqrt\lambda)^2$ is nonnegative, so at each $\mathbf k$

$$|\hat f||\hat g|\le\frac12\left(\lambda|\hat f|^2+\frac{|\hat g|^2}{\lambda}\right).$$

Multiplication by the positive weight $1/(2\pi^2k^2)$ and integration give

$$|(f|g)|\le\frac12\left(\lambda\,(f|f)+\frac{(g|g)}{\lambda}\right).$$

If $f$ or $g$ is zero, the bound reads $0\le0$. Otherwise both diagonal terms are positive, and the choice $\lambda=\sqrt{(g|g)/(f|f)}$ makes the two terms on the right equal:

$$|(f|g)|\le\sqrt{(f|f)\,(g|g)} .$$

With $f=ab$ and $g=cd$ this is $|(ab|cd)|\le Q_{ab}Q_{cd}$. $\square$

## Second derivation: energy of the electrostatic field

This route stays in real space and obtains positivity from the square of a field.

**Step 1: potentials.** Define

$$\phi_f(\mathbf r)=\int\frac{f(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r' .$$

Since $f$ is smooth and decays like a polynomial times a Gaussian, $\phi_f$ is smooth and satisfies Poisson's equation $\nabla^2\phi_f=-4\pi f$.

**Step 2: decay.** Take a point at distance $r$ from the origin. Sources with $|\mathbf r'|<r/2$ lie farther than $r/2$ from it, so they contribute at most $(2/r)\int|f|\,d^3r'$ to $|\phi_f|$ and at most $(4/r^2)\int|f|\,d^3r'$ to $|\nabla\phi_f|$. Sources with $|\mathbf r'|\ge r/2$ carry the Gaussian tail of $f$. The singularities $1/|\mathbf r-\mathbf r'|$ and $1/|\mathbf r-\mathbf r'|^2$ are integrable in three dimensions, so the tail contributes less than any inverse power of $r$ as $r\to\infty$. Hence $\phi_f=O(1/r)$ and $\nabla\phi_f=O(1/r^2)$.

**Step 3: integration by parts.** By the definition of the potential and Poisson's equation,

$$(f|g)=\int f\,\phi_g\,d^3r=-\frac1{4\pi}\int\phi_g\,\nabla^2\phi_f\,d^3r .$$

Inside a sphere of radius $L$ the divergence theorem gives

$$-\frac1{4\pi}\int_{r<L}\phi_g\nabla^2\phi_f\,d^3r=\frac1{4\pi}\int_{r<L}\nabla\phi_f\cdot\nabla\phi_g\,d^3r-\frac1{4\pi}\oint_{r=L}\phi_g\nabla\phi_f\cdot d\mathbf S .$$

The surface term is $O(L^{-1})\,O(L^{-2})\,O(L^2)=O(L^{-1})$ and vanishes as $L\to\infty$. Therefore

$$(f|g)=\frac1{4\pi}\int\nabla\phi_f\cdot\nabla\phi_g\,d^3r .$$

**Step 4: a nonnegative quadratic.** The potential is linear in its source, so for every real $t$

$$0\le\frac1{4\pi}\int|\nabla\phi_f+t\nabla\phi_g|^2d^3r=(f|f)+2t\,(f|g)+t^2(g|g).$$

If $(g|g)=0$, then $\nabla\phi_g=0$ everywhere, Poisson's equation gives $g=0$, and the bound reads $0\le0$. If $(g|g)>0$, insert the minimising value $t=-(f|g)/(g|g)$:

$$0\le(f|f)-\frac{(f|g)^2}{(g|g)} .$$

Multiplication by $(g|g)$ and a square root yield $|(f|g)|\le\sqrt{(f|f)(g|g)}$, which is the bound for $f=ab$ and $g=cd$. $\square$

**Step 5: equality.** For $g\ne0$, equality means that the field of $f+tg$ vanishes at the minimising $t$. Poisson's equation then gives $f=-tg$. Conversely, if $f$ is a multiple of $g$, both sides of the bound are equal. For $g=0$ the two functions are linearly dependent and both sides are zero. This proves the equality condition.

## What each route assumes

| Premise | Fourier route | Field route |
|---|---|---|
| Charge distributions | integrable and square integrable; continuity turns zero norm into $f=0$ | smooth, with Gaussian decay |
| Property of the kernel | depends on $\mathbf r-\mathbf r'$ and has a nonnegative transform | is the Green function of Poisson's equation |
| Limit to be justified | $\mu\to0$ under the integrals | surface term at $L\to\infty$ |
| Source of positivity | $\lvert\hat f\rvert^2/k^2\ge0$ | $\lvert\nabla\phi_f\rvert^2\ge0$ |

The Fourier route needs no derivative of $f$ or $g$. Its fifth step uses the sign of the weight and not its form, so the screened kernel $v_\mu$, whose transform is positive, obeys the same bound with its own diagonal integrals.

The field route needs no Fourier transform. It uses Poisson's equation, so it does not carry over unchanged to $v_\mu$.

Products of Gaussian basis functions satisfy the premises of both columns. Neither route requires the basis functions to be normalised, orthogonal or centred on the same atom.

## Proof of the N$_2$ formulas

**Pair distributions.** Put the origin at the bond midpoint, with $A$ at $z=-h$, $B$ at $z=h$ and $h=d/2$. The functions of the shell on $A$ are

$$p_i^A=\mathcal N\,(\mathbf r-\mathbf A)_i\,e^{-\zeta|\mathbf r-\mathbf A|^2},\qquad i=x,y,z,$$

and those on $B$ have the same form. Let $p=2\zeta$ and $G=e^{-pr^2}$. Normalisation requires $\mathcal N^2(\pi/p)^{3/2}/(2p)=1$, so $\mathcal N^2=2p\,(p/\pi)^{3/2}$.

Since $\zeta|\mathbf r-\mathbf A|^2+\zeta|\mathbf r-\mathbf B|^2=pr^2+\eta$ with $\eta=ph^2=\zeta d^2/2$, the two-centre products are $\mathcal N^2e^{-\eta}G$ times a polynomial:

- $p_x^Ap_x^B$ has the polynomial $x^2$;
- $p_x^Ap_y^B$ has $xy$;
- $p_x^Ap_z^B$ has $x(z-h)$, and $p_z^Ap_x^B$ has $x(z+h)$;
- $p_z^Ap_z^B$ has $z^2-h^2$.

The remaining products follow by exchange of $x$ and $y$.

**Coulomb integrals of the polynomials.** The transform of $G$ is $\hat G=(\pi/p)^{3/2}e^{-k^2/4p}$. A factor $x$ in real space acts as $i\,\partial/\partial k_x$, so

$$\widehat{xG}=-\frac{ik_x}{2p}\hat G,\quad \widehat{x^2G}=\left(\frac1{2p}-\frac{k_x^2}{4p^2}\right)\hat G,\quad \widehat{xyG}=-\frac{k_xk_y}{4p^2}\hat G .$$

The $\mathbf k$-space form of the inner product gives first

$$(G|G)=\frac2\pi\left(\frac\pi p\right)^3\int_0^\infty e^{-k^2/2p}dk=\sqrt2\,\pi^{5/2}p^{-5/2}.$$

Let $\langle\cdot\rangle$ denote the average over $\mathbf k$ with weight $e^{-k^2/2p}/k^2$. The radial averages are $\langle k^2\rangle=p$ and $\langle k^4\rangle=3p^2$. With the angular averages $1/3$, $1/5$ and $1/15$ they give $\langle k_x^2\rangle=p/3$, $\langle k_x^4\rangle=3p^2/5$ and $\langle k_x^2k_y^2\rangle=p^2/5$. In units of $(G|G)$ the required integrals are

$$(x^2G|x^2G)\to\frac1{p^2}\left(\frac14-\frac1{12}+\frac3{80}\right)=\frac{49}{240p^2},\qquad (xyG|xyG)\to\frac1{80p^2},$$

$$(xG|xG)\to\frac1{12p},\qquad (G|z^2G)\to\frac1{2p}-\frac1{12p}=\frac5{12p}.$$

**Assembly.** The common factor is $\mathcal N^4(G|G)/p^2=4\sqrt{2p/\pi}=8\sqrt{\zeta/\pi}=U$.

On one centre the products are $\mathcal N^2G$ times $x^2$, $xy$ and their analogues, measured from that centre. Their diagonal integrals are $49U/240$ and $U/80$. The larger one is $Q_{AA}^2$.

On two centres the cross term between $xzG$ and $xG$ vanishes, because these functions have opposite parity under inversion. Hence

$$(p_x^Ap_z^B|p_x^Ap_z^B)=Ue^{-2\eta}\left(\frac1{80}+\frac{\eta}{12}\right).$$

Expansion of the square for $z^2-h^2$ gives

$$(p_z^Ap_z^B|p_z^Ap_z^B)=Ue^{-2\eta}\left(\frac{49}{240}-\frac{5\eta}6+\eta^2\right).$$

The $xx$ and $xy$ products give $49Ue^{-2\eta}/240$ and $Ue^{-2\eta}/80$. The last of these is smaller than the $xx$ value and drops out of the maximum. The stated $Q_{AB}^2$ follows. $\square$

## Numbers for the N$_2$ model

The model has an assumed internuclear distance of 2.1 bohr. Two cases are computed, a diffuse pair of p shells with the assumed exponent 0.8 bohr$^{-2}$ and a compact pair with the assumed exponent 8.0 bohr$^{-2}$. In both cases the $zz$ product determines $Q_{AB}$.

| Quantity | Diffuse shells | Compact shells |
|---|---|---|
| $Q_{AA}=Q_{BB}$ (hartree$^{1/2}$) | 0.908 | 1.61 |
| $Q_{AB}$ (hartree$^{1/2}$) | 0.468 | 1.34 × 10⁻⁶ |
| bound on $(AA\mid AA)$, $(AA\mid BB)$, $(BB\mid BB)$ (hartree) | 0.824 | 2.61 |
| bound on $(AA\mid AB)$, $(AB\mid BB)$ (hartree) | 0.425 | 2.17 × 10⁻⁶ |
| bound on $(AB\mid AB)$ (hartree) | 0.219 | 1.80 × 10⁻¹² |

Three members of the diffuse case show the bound at work. The first two integrals come from the $\mathbf k$-space form, with the phase factor that shifts each distribution to its own centre.

| Integral | Value (hartree) | Shell bound (hartree) |
|---|---|---|
| $(p_z^Ap_z^A\mid p_z^Bp_z^B)$ | 0.554 | 0.824 |
| $(p_z^Ap_z^A\mid p_z^Ap_z^B)$ | −0.347 | 0.425 |
| $(p_z^Ap_z^B\mid p_z^Ap_z^B)$ | 0.219 | 0.219 |

The third row attains equality, since its two charge distributions coincide and this pair sets the shell maximum.

The bound $Q_{AA}Q_{BB}$ contains no distance. The integrals in $(AA|BB)$ decay at least as fast as $1/d$, because $\phi_f=O(1/r)$, and the bound does not follow that decay. The factor $e^{-\eta}$ in $Q_{AB}$ does fall with distance, so the screening acts through the overlap of the two functions within a pair.

## Use in Coulomb and exchange matrices

**Rule.** A shell quartet is skipped when $Q_{PR}Q_{ST}<\tau$. Take an assumed threshold $\tau$ of 10⁻¹⁰ hartree. The six functions of the model form 21 distinct pairs and 231 distinct integrals, grouped into six distinct shell quartets. For the diffuse shells all six quartets are kept. For the compact shells $(AB|AB)$ is skipped, which removes 45 distinct integrals before any of its off-diagonal members is computed, and the other five quartets are kept.

**Error.** With a real density matrix $D$, the Coulomb and exchange matrices are

$$J_{ab}=\sum_{cd}D_{cd}\,(ab|cd),\qquad K_{ac}=\sum_{bd}D_{bd}\,(ab|cd).$$

Each skipped integral is smaller than $\tau$ in magnitude. The triangle inequality therefore gives

$$|\delta J_{ab}|\le\tau\sum_{cd}|D_{cd}|,\qquad |\delta K_{ac}|\le\tau\sum_{bd}|D_{bd}| .$$

**Search.** Let the $M$ shell pairs be sorted by decreasing $Q$. For a fixed pair $PR$ the list of partners $ST$ is read from the top and left at the first product below $\tau$, since all later products are no larger. Each fixed pair causes at most one failed comparison, so the number of comparisons is at most the number of kept pair combinations plus $M$.